# Golden-rule hopping of a light interstitial with linear lattice coupling: test program

```python
"""Hopping rate of a light interstitial between two equivalent sites.

Result under test (high temperature, second order in J):
    w = (J^2/hbar) sqrt(pi/(4 Ea kT)) exp(-Ea/kT),   Ea = sum(hbar omega S)/4
J: tunnelling element; S: Huang-Rhys factor of a mode (squared shift between
the lattices relaxed around either site); lam = 4 Ea: reorganization energy.
Energies, including hbar*omega, are in meV; times s are in hbar/meV.
The full rate is the golden-rule time integral without the short-time limit.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal

MEV = 1e-3 * sc.e
HBAR = sc.hbar / MEV                 # meV s
KB = sc.k / MEV                      # meV/K

# Illustrative values, loosely based on hydrogen in niobium. J, BARRIER and
# LOCAL_MODE are set separately and do not fit one simple potential. EA is close
# to the measured low-temperature slope, which is not the model's Ea itself.
A_NM, DEBYE, EA, J, T0 = 0.33, 24.0, 70.0, 2.0, 200.0
HOST_MASS_U, LOCAL_MODE, BARRIER = 92.9, 110.0, 100.0
LAM = 4 * EA


def limiting_rate(temp, j=J):
    kt = KB * temp
    return j**2 / HBAR * np.sqrt(np.pi / (4 * EA * kt)) * np.exp(-EA / kt)


def full_rate(temp, lam_q, om_q, half_window=0.5):
    """Golden-rule integral over the main peak for modes om_q."""
    x = om_q / (2 * KB * temp)
    s_q = lam_q / om_q
    n = int(round(half_window * 4000))
    s = np.linspace(-half_window, half_window, 2 * n + 1)
    decay = (1 - np.cos(np.outer(s, om_q))) @ (s_q / np.sinh(x))
    integral = np.sum(np.exp(-decay)) * (s[1] - s[0])
    return J**2 / HBAR * np.exp(-np.sum(s_q * np.tanh(x / 2))) * integral


# Continuous model spectrum: S(omega) proportional to omega up to the cutoff
nodes, wts = np.polynomial.legendre.leggauss(160)
u_d, w_d = (nodes + 1) / 2, wts / 2
om_d = DEBYE * u_d
lam_d = LAM * 3 * u_d**2 * w_d
om2 = np.sum(lam_d * om_d**2) / LAM
kt0 = KB * T0


def log_correction(temp):
    kt = KB * temp
    return om2 / (48 * kt**2) * (1 + EA / kt) + om2 / (64 * EA * kt)


# --- Explicit sum over phonon states, modes at 1, 2, ..., 24 meV ------------
om_k = np.arange(1, 25)
lam_k = LAM * om_k**2 / np.sum(om_k**2)
s_k = lam_k / om_k
size = 8192
dist = np.zeros(size)
dist[0] = 1.0
shifts = np.arange(-40, 41)
corr_err = 0.0
for om, s_hr in zip(om_k, s_k):
    dim = int(30 * kt0 / om) + 60
    n = np.arange(dim)
    _, vec = eigh_tridiagonal(n + s_hr, np.sqrt(s_hr * n[1:]))
    overlap2 = vec**2                # rows: initial states, columns: final
    p = np.exp(-om * n / kt0) * (1 - np.exp(-om / kt0))
    weight = np.array([np.sum(np.diagonal(overlap2, m)
                              * (p[:dim - m] if m >= 0 else p[-m:]))
                       for m in shifts])
    for phase in (0.4, 1.7, 2.9):    # thermal correlation function
        direct = np.sum(weight * np.exp(-1j * shifts * phase))
        coth = 1 / np.tanh(om / (2 * kt0))
        formula = np.exp(-s_hr * (coth * (1 - np.cos(phase))
                                  + 1j * np.sin(phase)))
        corr_err = max(corr_err, abs(direct - formula))
    dist = sum(wt * np.roll(dist, m * om) for m, wt in zip(shifts, weight))
assert corr_err < 1e-9
x_k = om_k / (2 * kt0)
theta = 2 * np.pi * np.arange(4096) / 4096
p0_integral = np.mean(np.exp(np.cos(np.outer(theta, om_k))
                             @ (s_k / np.sinh(x_k))
                             - np.sum(s_k / np.tanh(x_k))))
assert abs(dist[0] / p0_integral - 1) < 1e-6
transfer = (np.arange(size) + size // 2) % size - size // 2
mean_gap = np.sum(dist * transfer)
var_gap = np.sum(dist * (transfer - mean_gap)**2)
assert abs(mean_gap / LAM - 1) < 1e-7
assert abs(var_gap / np.sum(lam_k * om_k / np.tanh(x_k)) - 1) < 1e-6
rate_states = 2 * np.pi * J**2 / HBAR * dist[0]    # level spacing 1 meV
rate_full0 = full_rate(T0, lam_d, om_d)
# 24 discrete modes stand for a continuum: agreement to about one per cent
assert abs(rate_states / rate_full0 - 1) < 0.015

# --- Spring crystal: coincidence energy and its phonon spectrum -------------
# Lengths in a/4, periodic cell of 4x4x4 cubic cells
box = 16
hosts = [tuple(4 * np.array(c) + b)
         for c in itertools.product(range(4), repeat=3) for b in (0, 2)]
index = {tuple(int(v) for v in h): i for i, h in enumerate(hosts)}
springs = [(np.array(v), 1.0) for v in itertools.product((-2, 2), repeat=3)]
springs += [(sg * 4 * np.eye(3, dtype=int)[i], 0.6)
            for i in range(3) for sg in (-1, 1)]
ndof = 3 * len(hosts)
kmat = np.zeros((ndof, ndof))
for pos, i in index.items():
    for vec, k_s in springs:
        j_at = index[tuple(int(v) for v in (np.array(pos) + vec) % box)]
        block = k_s * np.outer(vec, vec) / (vec @ vec)
        kmat[3*i:3*i+3, 3*i:3*i+3] += block
        kmat[3*i:3*i+3, 3*j_at:3*j_at+3] -= block


def site_force(site):
    force = np.zeros(ndof)
    count = 0
    for pos, i in index.items():
        d = (np.array(pos) - site + box // 2) % box - box // 2
        if d @ d == 5:
            force[3*i:3*i+3] = d / np.sqrt(5)
            count += 1
    assert count == 4
    return force


f1, f2 = site_force(np.array([2, 1, 0])), site_force(np.array([1, 2, 0]))
gap_force = f1 - f2
relaxed = [-0.5 * f @ np.linalg.lstsq(kmat, f, rcond=1e-10)[0]
           for f in (f1, f2)]
assert abs(relaxed[0] - relaxed[1]) < 1e-9
kkt = np.block([[kmat, gap_force[:, None]], [gap_force[None, :],
                                          np.zeros((1, 1))]])
u_c = np.linalg.lstsq(kkt, np.append(f1, 0.0), rcond=1e-10)[0][:ndof]
ea_coincidence = 0.5 * u_c @ kmat @ u_c - f1 @ u_c - relaxed[0]
k_eig, modes = np.linalg.eigh(kmat)
assert np.sum(k_eig < 1e-8) == 3     # only rigid translations are free
k_eig, modes = k_eig[3:], modes[:, 3:]
om_l = np.sqrt(k_eig)                # unit mass and hbar
s_l = om_l * (modes.T @ gap_force / k_eig)**2 / 2
ea_modes = np.sum(om_l * s_l) / 4
assert abs(ea_modes / ea_coincidence - 1) < 1e-8
lam_l = LAM * om_l * s_l / np.sum(om_l * s_l)
om_l = om_l * DEBYE / om_l.max()
om2_l = np.sum(lam_l * om_l**2) / LAM

# Spectral shape matters less and less as the temperature rises
shape = {t: full_rate(t, lam_l, om_l) / full_rate(t, lam_d, om_d)
         for t in (200.0, 1000.0)}
assert abs(np.log(shape[1000.0])) < 3e-3
assert abs(np.log(shape[1000.0])) < 0.3 * abs(np.log(shape[200.0]))

# --- High-temperature limit, its first correction and the slope ------------
log_1000 = np.log(full_rate(1000.0, lam_d, om_d) / limiting_rate(1000.0))
assert abs(log_1000 / log_correction(1000.0) - 1) < 0.01
assert abs(full_rate(100.0, lam_d, om_d, 1.0)
           / full_rate(100.0, lam_d, om_d) - 1) < 1e-5


def slope(temp):
    """Minus d ln w / d(1/kT) of the full rate, in meV."""
    b, h = 1 / (KB * temp), 1e-3 / (KB * temp)
    hi, lo = (full_rate(1 / (KB * v), lam_d, om_d) for v in (b + h, b - h))
    return -np.log(hi / lo) / (2 * h)


slope_dev = [abs(slope(t) - (EA - KB * t / 2)) for t in (600.0, 1200.0)]
assert slope_dev[0] < 1.2 and slope_dev[1] < 0.5 * slope_dev[0]

# --- Diffusion on the network of tetrahedral sites ------------------------
tetra = set(itertools.permutations((0, 1, 2)))
tetra |= set(itertools.permutations((0, 2, 3)))
for site in tetra:
    hops = [np.array(d) for d in itertools.product((-1, 0, 1), repeat=3)
            if np.dot(d, d) == 2
            and tuple(int(v) for v in (np.array(site) + d) % 4) in tetra]
    assert len(hops) == 4 and not np.any(sum(hops))
hop_nm = A_NM / 4 * np.sqrt(hops[0] @ hops[0])
sum_d2_cm2 = sum(h @ h for h in hops) * (A_NM * 1e-7 / 4)**2
w0 = limiting_rate(T0)
diff0 = w0 * sum_d2_cm2 / 6
assert abs(diff0 / (w0 * (A_NM * 1e-7)**2 / 12) - 1) < 1e-12


# --- Neglected effects -----------------------------------------------------
def landau_zener_rate(j):
    """Classical gap crossings, with random phases between passages.

    Speed v is hbar times d(gap)/dt, in meV^2. At J = 2 meV and 200 K this
    estimate greatly overstates the loss of rate: an exact quantum solution
    of the linear crossing gives a reduction below 1%.
    """
    sig = np.sqrt(2 * kt0 * LAM * om2)
    c = 2 * np.pi * j**2

    def flux(v):
        hop = -np.expm1(-c / v)
        return (v * 2 * hop / (1 + hop) * np.exp(-v**2 / (2 * sig**2))
                / (sig * np.sqrt(2 * np.pi)))
    edges = [0.0, c, 10 * c, 100 * c, sig, 10 * sig]
    edges = sorted(edges)
    total = sum(quad(flux, a, b, limit=200)[0]
                for a, b in zip(edges[:-1], edges[1:]))
    density = np.exp(-LAM / (4 * kt0)) / np.sqrt(4 * np.pi * LAM * kt0)
    return total * density / HBAR


assert abs(landau_zener_rate(0.01) / limiting_rate(T0, 0.01) - 1) < 1e-3
lz_ratio = landau_zener_rate(J) / w0
mass = HOST_MASS_U * sc.atomic_mass
inv_mean = np.sum(3 * u_d**2 * w_d / (om_d * np.tanh(om_d / (2 * kt0))))
rms_m = np.sqrt(sc.hbar**2 / (2 * mass) * inv_mean / MEV)
kappa = np.sqrt(2 * sc.m_p * BARRIER * MEV) / sc.hbar
gh_x, gh_w = np.polynomial.hermite_e.hermegauss(40)
gate = np.sum(gh_w * np.exp(2 * kappa * rms_m * gh_x)) / np.sum(gh_w)
assert abs(gate / np.exp(2 * (kappa * rms_m)**2) - 1) < 1e-9
boltz = np.exp(-LOCAL_MODE / kt0)
s_d = lam_d / om_d
dw_exponent = np.sum(s_d / np.tanh(om_d / (2 * kt0)))

print(f"lattice constant a = {A_NM:.2f} nm")
print(f"Debye energy = {DEBYE:.0f} meV")
print(f"activation energy Ea = {EA:.0f} meV")
print(f"reorganization energy = {LAM:.0f} meV")
print(f"tunnelling element J = {J:.1f} meV")
print(f"main temperature = {T0:.0f} K")
print(f"kT = {kt0:.3f} meV")
print(f"sum of Huang-Rhys factors = {np.sum(s_d):.2f}")
print(f"weighted mean square phonon energy = {om2:.1f} meV^2")
print(f"Ea/kT = {EA / kt0:.3f}")
print(f"exp(-Ea/kT) = {np.exp(-EA / kt0):.5f}")
print(f"rate prefactor = {w0 * np.exp(EA / kt0):.3e} 1/s")
print(f"limiting-law rate per neighbour = {w0:.3e} 1/s")
print(f"hop length = {hop_nm:.4f} nm")
print(f"diffusion coefficient, limiting law = {diff0:.3e} cm2/s")
print(f"full golden-rule rate = {rate_full0:.3e} 1/s")
print(f"diffusion coefficient, full = {diff0 * rate_full0 / w0:.3e} cm2/s")
print(f"rate from explicit phonon states = {rate_states:.3e} 1/s")
for t in (100.0, 150.0, 200.0, 300.0):
    full, lim = full_rate(t, lam_d, om_d), limiting_rate(t)
    print(f"{t:.0f} K: limiting {lim:.3e} 1/s, full {full:.3e} 1/s")
    print(f"  full/limiting {full / lim:.4f}, "
          f"first correction {np.exp(log_correction(t)):.4f}")
print(f"1000 K (test only): full/limiting = {np.exp(log_1000):.5f}")
print(f"slope at 200 K, limiting law = {EA - kt0 / 2:.2f} meV")
print(f"slope at 200 K, full = {slope(T0):.2f} meV")
print(f"crystal Ea, coincidence = {ea_coincidence:.8f} spring units")
print(f"crystal Ea, mode sum = {ea_modes:.8f} spring units")
print(f"crystal mean square phonon energy = {om2_l:.1f} meV^2")
print(f"rate crystal/Debye spectrum, 200 K = {shape[200.0]:.4f}")
print(f"rate crystal/Debye spectrum, 1000 K = {shape[1000.0]:.5f}")
print(f"Landau-Zener/limiting rate (overstates loss), 200 K = {lz_ratio:.4f}")
print(f"host rms displacement per axis = {rms_m * 1e9:.5f} nm")
print(f"barrier above ground level (rough) = {BARRIER:.0f} meV")
print(f"tunnelling decay constant = {kappa * 1e-9:.1f} 1/nm")
print(f"rate factor from modulated J = {gate:.3f}")
print(f"local vibration energy (rough) = {LOCAL_MODE:.0f} meV")
print(f"its Boltzmann factor, 200 K = {boltz:.2e}")
print(f"J ratio for equal excited channel = {boltz**-0.5:.1f}")
print(f"zero-phonon exponent, 200 K = {dw_exponent:.1f}")
print(f"hop rate/Debye angular frequency = {w0 * HBAR / DEBYE:.2e}")
print("verified")
```

Output:

```
lattice constant a = 0.33 nm
Debye energy = 24 meV
activation energy Ea = 70 meV
reorganization energy = 280 meV
tunnelling element J = 2.0 meV
main temperature = 200 K
kT = 17.235 meV
sum of Huang-Rhys factors = 17.50
weighted mean square phonon energy = 345.6 meV^2
Ea/kT = 4.062
exp(-Ea/kT) = 0.01722
rate prefactor = 1.551e+11 1/s
limiting-law rate per neighbour = 2.670e+09 1/s
hop length = 0.1167 nm
diffusion coefficient, limiting law = 2.423e-07 cm2/s
full golden-rule rate = 3.022e+09 1/s
diffusion coefficient, full = 2.743e-07 cm2/s
rate from explicit phonon states = 3.037e+09 1/s
100 K: limiting 6.504e+07 1/s, full 1.440e+08 1/s
  full/limiting 2.2144, first correction 2.4437
150 K: limiting 7.963e+08 1/s, full 1.041e+09 1/s
  full/limiting 1.3078, first correction 1.3263
200 K: limiting 2.670e+09 1/s, full 3.022e+09 1/s
  full/limiting 1.1317, first correction 1.1356
300 K: limiting 8.443e+09 1/s, full 8.809e+09 1/s
  full/limiting 1.0434, first correction 1.0439
1000 K (test only): full/limiting = 1.00266
slope at 200 K, limiting law = 61.38 meV
slope at 200 K, full = 55.67 meV
crystal Ea, coincidence = 0.08969419 spring units
crystal Ea, mode sum = 0.08969419 spring units
crystal mean square phonon energy = 332.2 meV^2
rate crystal/Debye spectrum, 200 K = 0.9954
rate crystal/Debye spectrum, 1000 K = 0.99990
Landau-Zener/limiting rate (overstates loss), 200 K = 0.9342
host rms displacement per axis = 0.00652 nm
barrier above ground level (rough) = 100 meV
tunnelling decay constant = 69.4 1/nm
rate factor from modulated J = 1.507
local vibration energy (rough) = 110 meV
its Boltzmann factor, 200 K = 1.69e-03
J ratio for equal excited channel = 24.3
zero-phonon exponent, 200 K = 52.9
hop rate/Debye angular frequency = 7.32e-05
verified
```
